**Dephasing and coherent backscattering in a disordered film**

The program tests the sheet conductance \(G=G_D/(1+x)-G_0\ln[Y\sinh Y/(y\sinh y)]\), where \(G_D\) is the Drude value, \(G_0=e^2/(2\pi^2\hbar)\) and \(x=\tau_0/\tau_\varphi\) is the ratio of elastic to dephasing time. The variables are \(y=d/\sqrt{D\tau_\varphi}\) and \(Y=d\sqrt{(1/\tau_\varphi+1/\tau_0)/D}\), with thickness \(d\) and diffusion constant \(D\). Lattice waves are asserted to show doubled backscattering (1.97 times the background), its loss when time reversal is broken (1.00), and its decay under noise (0.48, against 0.45 from the exponential). Further assertions cover the return sum of a lattice walk, the slope of the crossed Kubo contribution, the random-spin factor \(-1/2\), the film formula against quadrature, and the thin-film optimum against numerical maximization. A density-matrix calculation asserts that diffusion on a disordered ring rises and then falls with dephasing, while on a clean ring it only falls. For the example film, warming from 4 K to 20 K gives a net rise of 18.9 μS, or 2.3%, and the maximum lies at a dephasing time of 0.39 ps. The sizes printed for the neglected effects are estimates, not tests; the interaction correction could be as large as the interference gain.

## Verification by program

```python
"""Result under test: dephasing raises the conductance of a disordered film
by removing coherent backscattering, until momentum loss takes over.
Sheet conductance in units G0 = e^2/(2 pi^2 hbar), both spins:
  G = g/(1+x) - ln[Y sinh Y / (y sinh y)],   x = tau0/tau_phi
  y^2 = beta x (1+x),  Y^2 = beta (1+x)^2,  beta = d^2/(D0 tau0)
g: Drude value without inelastic scattering, d: thickness,
D0: elastic diffusion constant, tau0: elastic time, tau_phi: dephasing time.
Inelastic collisions are taken to occur at the rate 1/tau_phi, each one
randomizing the direction of motion.
Thin limit of the logarithm: ln(1 + 1/x).
Lattice tests use hopping energy = lattice constant = hbar = 1."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(7)

# ---- Coherent backscattering of waves on a disordered square lattice ----
side = 13
k_index = np.arange(1, side)
kx, ky = [a.ravel() for a in np.meshgrid(k_index, k_index, indexing="ij")]
mx, my = side - kx, side - ky


def mirror_distance(k):
    """Grid spacings between k and -k on the periodic momentum axis."""
    return np.minimum(2 * k % side, side - 2 * k % side)


# The backscattering peak has a finite width: the background is read only
# where the comparison states are far from both k and -k, inside the band.
band_energy = -2 * (np.cos(2 * np.pi * kx / side)
                    + np.cos(2 * np.pi * ky / side))
separated = ((mirror_distance(kx) >= 3) & (mirror_distance(ky) >= 3)
             & (np.abs(band_energy) < 2.5))


def backscattering(disorder, time, rate, samples, break_reversal=False):
    """Mean probability k -> -k, and k -> mirror states of equal energy,
    for every start state k with both components nonzero."""
    n = side * side
    site = np.arange(n).reshape(side, side)
    steps = 8
    back, other = np.zeros(len(kx)), np.zeros(len(kx))
    for _ in range(samples):
        h = np.zeros((n, n), dtype=complex if break_reversal else float)
        for axis in (0, 1):
            neighbour = np.roll(site, -1, axis=axis).ravel()
            hop = -np.ones(n)
            if break_reversal:
                hop = hop * np.exp(1j * rng.uniform(-1, 1, n))
            h[site.ravel(), neighbour] += hop
            h[neighbour, site.ravel()] += np.conj(hop)
        h[np.arange(n), np.arange(n)] += disorder * rng.uniform(-0.5, 0.5, n)
        energy, vec = np.linalg.eigh(h)

        def propagator(t):
            return (vec * np.exp(-1j * energy * t)) @ vec.conj().T

        if rate == 0:
            u = propagator(time)
        else:
            dt = time / steps
            full, half = propagator(dt), propagator(dt / 2)
            u = half
            for s in range(steps):
                kick = np.exp(1j * rng.normal(0, np.sqrt(rate * dt), n))
                u = (full if s < steps - 1 else half) @ (kick[:, None] * u)
        amp = u.reshape(side, side, side, side)
        amp = np.fft.fftn(amp, axes=(0, 1), norm="ortho")
        amp = np.fft.ifftn(amp, axes=(2, 3), norm="ortho")
        prob = np.abs(amp) ** 2
        back += prob[mx, my, kx, ky] / samples
        other += 0.5 * (prob[mx, ky, kx, ky] + prob[kx, my, kx, ky]) / samples
    return back, other


wave_time, noise_rate = 8.0, 0.1
back_all, other_all = backscattering(4.0, wave_time, 0.0, 200)
ratio_all = back_all.mean() / other_all.mean()
b0, o0 = back_all[separated].mean(), other_all[separated].mean()
b1, o1 = [p[separated].mean()
          for p in backscattering(4.0, wave_time, noise_rate, 110)]
b2, o2 = [p[separated].mean()
          for p in backscattering(4.0, wave_time, 0.0, 100, True)]
peak_survival = (b1 - o1) / (b0 - o0)
peak_expected = np.exp(-noise_rate * wave_time)
# Tolerances: speckle noise of a few percent; near mid-path both partners
# can share a site and feel the same noise.
wave_report = (ratio_all, b0 / o0, b1 / o1, b2 / o2, peak_survival)
assert abs(b0 / o0 - 2) < 0.15, wave_report
assert abs(b2 / o2 - 1) < 0.10, wave_report
assert abs(peak_survival - peak_expected) < 0.10, wave_report


# ---- Diffusion on a ring with dephasing, from the density matrix ----
def ring_diffusion(potential, rate):
    n = len(potential)
    shift = np.roll(np.eye(n), 1, axis=0)
    h = -(shift + shift.T) + np.diag(potential)
    velocity = (1j * (shift - shift.T)).ravel()
    one = np.eye(n)
    decay = 1j * (np.kron(h, one) - np.kron(one, h.T))
    decay += rate * np.diag((1 - one).ravel())
    decay += np.outer(one.ravel(), one.ravel()) / n  # fixes the zero mode
    return np.vdot(velocity, np.linalg.solve(decay, velocity)).real / n


ring_rates = (0.005, 1.0, 50.0)
potentials = [4.0 * rng.uniform(-0.5, 0.5, 20) for _ in range(10)]
ring_dirty = [np.mean([ring_diffusion(p, r) for p in potentials])
              for r in ring_rates]
ring_clean = [ring_diffusion(np.zeros(20), r) for r in ring_rates]
assert ring_dirty[0] < ring_dirty[1] > ring_dirty[2], ring_dirty
assert ring_clean[0] > ring_clean[1] > ring_clean[2], ring_clean


# ---- Return sum of a square-lattice walk, D = 1/4 per step ----
def walk_return_sum(memory_steps):
    m = np.arange(1, 20 * int(memory_steps) + 1)
    returns = np.cumprod(((2 * m - 1) / (2 * m)) ** 2)
    return np.sum(returns * np.exp(-2 * m / memory_steps))


walk_slope = (walk_return_sum(1e4) - walk_return_sum(1e2)) / np.log(100)
walk_expected = 1 / (4 * np.pi * 0.25)
assert abs(walk_slope / walk_expected - 1) < 0.01, walk_slope


# ---- Crossed Kubo contribution, tau0 = Fermi velocity = 1 ----
def green_product(delta):
    return 4 * np.pi / (1 + delta ** 2)


for delta in (0.0, 0.7):
    direct = quad(lambda e: 1 / ((e**2 + 0.25) * ((e - delta)**2 + 0.25)),
                  -np.inf, np.inf)[0]
    assert abs(direct / green_product(delta) - 1) < 1e-6, direct


def crossed_kubo(x):
    cosine = np.cos((np.arange(400) + 0.5) * 2 * np.pi / 400)
    log_q = np.linspace(np.log(1e-5), np.log(10), 1500)
    q = np.exp(log_q)[:, None]
    bubble = np.mean((1 / (1 + x + 1j * q * cosine)).real, axis=1)
    vertex = np.mean(green_product(q * cosine), axis=1)
    integrand = q[:, 0]**2 * vertex * bubble / (1 - bubble)
    return -trapezoid(integrand, log_q) / (8 * np.pi**3)


kubo_slope = (crossed_kubo(1e-3) - crossed_kubo(1e-5)) / np.log(100)
assert abs(kubo_slope * 2 * np.pi**2 - 1) < 0.01, kubo_slope

# ---- Spin factor (1/2) Tr R^2 for fully random spin rotations ----
quat = rng.normal(size=(200000, 4))
quat /= np.linalg.norm(quat, axis=1)[:, None]
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
rotation = quat[:, 0, None, None] * np.eye(2) \
    + 1j * np.einsum("na,aij->nij", quat[:, 1:], pauli)
spin_factor = 0.5 * np.einsum("nij,nji->n", rotation, rotation).real.mean()
assert abs(spin_factor + 0.5) < 0.01, spin_factor


# ---- Film formula and its test by the return integral ----
def film_log(x, beta):
    y, big_y = np.sqrt(beta * x * (1 + x)), np.sqrt(beta) * (1 + x)
    return np.log(big_y * np.sinh(big_y) / (y * np.sinh(y)))


def return_integral(x, beta=None):
    """4 pi D times the return integral; time in units of tau0."""
    log_t = np.linspace(np.log(1e-7), np.log(40 / x), 700)
    t = np.exp(log_t)
    modes = np.ones_like(t)
    if beta is not None:
        rates = np.arange(20001)**2 * np.pi**2 / (beta * (1 + x))
        modes = np.array([np.exp(-rates * ti).sum() for ti in t])
    return trapezoid(modes * np.exp(-x * t) * -np.expm1(-t), log_t)


# ---- Worked example: round inputs, degenerate amorphous oxide film ----
density_cm3, thickness_nm, mass_ratio, mobility_cm2 = 2e20, 10.0, 0.3, 30.0
temp_cold, temp_warm, tau_cold_ps = 4.0, 20.0, 20.0
tau_warm_ps = tau_cold_ps * temp_cold / temp_warm
temp_use = 300.0
tau_use_ps = tau_cold_ps * temp_cold / temp_use

density, thickness = density_cm3 * 1e6, thickness_nm * 1e-9
mass, mobility = mass_ratio * sc.m_e, mobility_cm2 * 1e-4
k_fermi = (3 * np.pi**2 * density) ** (1 / 3)
v_fermi = sc.hbar * k_fermi / mass
e_fermi = (sc.hbar * k_fermi)**2 / (2 * mass) / sc.e
tau0 = mobility * mass / sc.e
path = v_fermi * tau0
diffusion = v_fermi**2 * tau0 / 3
g0 = sc.e**2 / (2 * np.pi**2 * sc.hbar)
drude = density * sc.e * mobility * thickness
g = drude / g0
beta = thickness**2 / (diffusion * tau0)


def x_of(tau_ps):
    return tau0 / (tau_ps * 1e-12)


def length_nm(tau_ps):
    x = x_of(tau_ps)
    return np.sqrt(diffusion / (1 + x) * tau_ps * 1e-12) * 1e9


def total(x):
    return g / (1 + x) - film_log(x, beta)


x_cold, x_warm, x_use = x_of(tau_cold_ps), x_of(tau_warm_ps), x_of(tau_use_ps)
for x in (x_cold, x_warm):
    assert abs(return_integral(x, beta) / film_log(x, beta) - 1) < 1e-3
    assert abs(return_integral(x) / np.log(1 + 1 / x) - 1) < 1e-4


def best_x(conductance):
    fit = minimize_scalar(lambda s: -conductance(np.exp(s)), method="bounded",
                          bounds=(np.log(1e-4), np.log(0.5)),
                          options={"xatol": 1e-7})
    return np.exp(fit.x)


x_thin = 1 / (g - 1)
x_thin_numeric = best_x(lambda x: g / (1 + x) - return_integral(x))
assert abs(x_thin_numeric / x_thin - 1) < 0.01, (x_thin_numeric, x_thin)
x_film = best_x(total)
tau_best_ps = tau0 / x_film * 1e12

gain = film_log(x_cold, beta) - film_log(x_warm, beta)
loss = g / (1 + x_cold) - g / (1 + x_warm)
net = total(x_warm) - total(x_cold)
assert gain > loss > 0 and net > 0
assert total(x_film) > total(x_warm) and total(x_film) > total(x_use)

micro = g0 * 1e6
field_mT = sc.hbar / (2 * sc.e * (length_nm(tau_cold_ps) * 1e-9)**2) * 1e3

print("LATTICE AND FORMULA TESTS")
print(f"wave time {wave_time:.1f}, noise rate {noise_rate:.2f} (hopping units)")
print(f"backscattering / background, no noise: {b0/o0:.2f}")
print(f"same, all start states with nonzero kx and ky: {ratio_all:.2f}")
print(f"same, time reversal broken: {b2/o2:.2f}")
print(f"same, with noise: {b1/o1:.2f}")
print(f"peak surviving noise: {peak_survival:.2f}, exp(-rate*time) "
      f"{peak_expected:.2f}")
for r, dd, dc in zip(ring_rates, ring_dirty, ring_clean):
    print(f"ring, dephasing {r:.3f}: D disordered {dd:.3f}, clean {dc:.3f}")
print(f"walk return slope: {walk_slope:.4f}, diffusion {walk_expected:.4f}")
print(f"Kubo slope: {kubo_slope:.5f}, 1/(2 pi^2) {1/(2*np.pi**2):.5f} a.u.")
print(f"random-spin interference factor: {spin_factor:.3f}")
print("EXAMPLE INPUTS (round values)")
print(f"electron density: {density_cm3:.1e} cm^-3")
print(f"thickness: {thickness_nm:.1f} nm, mass: {mass_ratio:.2f} m_e")
print(f"elastic mobility: {mobility_cm2:.1f} cm2/Vs")
print(f"dephasing time: {tau_cold_ps:.1f} ps at {temp_cold:.0f} K, "
      f"{tau_warm_ps:.1f} ps at {temp_warm:.0f} K")
print("EXAMPLE RESULTS")
print(f"Fermi energy: {e_fermi:.3f} eV")
print(f"elastic time: {tau0*1e12:.5f} ps, mean free path: {path*1e9:.2f} nm")
print(f"k_F l: {k_fermi*path:.2f}")
print(f"diffusion constant: {diffusion*1e4:.2f} cm2/s")
print(f"G0: {micro:.2f} uS, Drude sheet conductance: {drude*1e6:.1f} uS")
print(f"ratio G_D/G0: {g:.1f}")
print(f"dephasing length: {length_nm(tau_cold_ps):.1f} nm cold, "
      f"{length_nm(tau_warm_ps):.1f} nm warm")
print(f"interference loss: {film_log(x_cold, beta)*micro:.1f} uS cold, "
      f"{film_log(x_warm, beta)*micro:.1f} uS warm")
print(f"interference gain on warming: {gain*micro:.2f} uS")
print(f"Drude loss on warming: {loss*micro:.2f} uS")
print(f"net change: {net*micro:.2f} uS = {100*net/total(x_cold):.2f} percent")
print(f"total sheet conductance: {total(x_cold)*micro:.1f} uS cold, "
      f"{total(x_warm)*micro:.1f} uS warm")
print(f"best dephasing time, thin limit: {tau0/x_thin*1e12:.3f} ps")
print(f"best dephasing time, this film: {tau_best_ps:.3f} ps, "
      f"length {length_nm(tau_best_ps):.1f} nm")
print(f"total at the maximum: {total(x_film)*micro:.1f} uS")
print(f"extrapolated to {temp_use:.0f} K: dephasing {tau_use_ps:.3f} ps, "
      f"total {total(x_use)*micro:.1f} uS")
print("NEGLECTED EFFECTS")
print(f"interaction correction on warming, up to: "
      f"{np.log(temp_warm/temp_cold)*micro:.2f} uS")
print(f"interference change if spin-orbit is strong: "
      f"{-0.5*gain*micro:.2f} uS")
print(f"field where gradual loss of cold interference sets in: {field_mT:.1f} mT")
print(f"E_F/kT: {e_fermi*sc.e/(sc.k*temp_warm):.0f} at {temp_warm:.0f} K, "
      f"{e_fermi*sc.e/(sc.k*temp_use):.1f} at {temp_use:.0f} K")
print(f"occupied subbands, k_F d/pi: {k_fermi*thickness/np.pi:.1f}")
print(f"mean free path / thickness: {path/thickness:.2f}")
print(f"cold interference loss / Drude: {film_log(x_cold, beta)/g:.3f}")
print("all tests passed")
```

Output:

```
LATTICE AND FORMULA TESTS
wave time 8.0, noise rate 0.10 (hopping units)
backscattering / background, no noise: 1.97
same, all start states with nonzero kx and ky: 1.78
same, time reversal broken: 1.00
same, with noise: 1.69
peak surviving noise: 0.48, exp(-rate*time) 0.45
ring, dephasing 0.005: D disordered 0.070, clean 400.000
ring, dephasing 1.000: D disordered 0.933, clean 2.000
ring, dephasing 50.000: D disordered 0.040, clean 0.040
walk return slope: 0.3160, diffusion 0.3183
Kubo slope: 0.05060, 1/(2 pi^2) 0.05066 a.u.
random-spin interference factor: -0.500
EXAMPLE INPUTS (round values)
electron density: 2.0e+20 cm^-3
thickness: 10.0 nm, mass: 0.30 m_e
elastic mobility: 30.0 cm2/Vs
dephasing time: 20.0 ps at 4 K, 4.0 ps at 20 K
EXAMPLE RESULTS
Fermi energy: 0.416 eV
elastic time: 0.00512 ps, mean free path: 3.57 nm
k_F l: 6.46
diffusion constant: 8.31 cm2/s
G0: 12.33 uS, Drude sheet conductance: 961.3 uS
ratio G_D/G0: 78.0
dephasing length: 128.9 nm cold, 57.6 nm warm
interference loss: 133.8 uS cold, 113.9 uS warm
interference gain on warming: 19.84 uS
Drude loss on warming: 0.98 uS
net change: 18.85 uS = 2.28 percent
total sheet conductance: 827.3 uS cold, 846.1 uS warm
best dephasing time, thin limit: 0.394 ps
best dephasing time, this film: 0.393 ps, length 18.0 nm
total at the maximum: 863.5 uS
extrapolated to 300 K: dephasing 0.267 ps, total 862.5 uS
NEGLECTED EFFECTS
interaction correction on warming, up to: 19.85 uS
interference change if spin-orbit is strong: -9.92 uS
field where gradual loss of cold interference sets in: 19.8 mT
E_F/kT: 241 at 20 K, 16.1 at 300 K
occupied subbands, k_F d/pi: 5.8
mean free path / thickness: 0.36
cold interference loss / Drude: 0.139
all tests passed
```
